# Curvature and layer stresses of a thick dielectric multilayer: a numerical check

```python
"""Curvature and stresses of a thick elastic multilayer from force and moment balance.

Result under test: with strain(z) = eps0 + kappa*(z - z_mid) and layer stress
M_i*(strain - e_i), the two conditions "no net force" and "no net moment" fix
eps0 and kappa for layers of any thickness.
Symbols: h thickness (um), E Young modulus (GPa), nu Poisson ratio,
M = E/(1-nu) biaxial modulus (GPa), e stress-free strain, kappa curvature (1/um,
positive when the film side is convex), alpha thermal expansion (1/K).
Tension is positive. Layer 0 is the silicon substrate, z runs upward from its base.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve


def scaled_layers(h, reference=0.5):
    """Layer thickness and centre height in units of the total thickness."""
    total = h.sum()
    return h / total, (np.cumsum(h) - h / 2) / total - reference


def stiffness(h, M, reference=0.5):
    t, s = scaled_layers(h, reference)
    return (M * t).sum(), (M * t * s).sum(), (M * t * (s**2 + t**2 / 12)).sum()


def solve_stack(h, M, e, reference=0.5):
    """Strain at the reference plane and curvature."""
    t, s = scaled_layers(h, reference)
    A, B, D = stiffness(h, M, reference)
    load = [(M * t * e).sum(), (M * t * s * e).sum()]
    eps0, bend = np.linalg.solve([[A, B], [B, D]], load)
    return eps0, bend / h.sum()


def quadrature(h, order=6):
    """Gauss points through the stack: height above midplane, weight, layer."""
    x, w = np.polynomial.legendre.leggauss(order)
    base = np.cumsum(h) - h
    z = (base[:, None] + h[:, None] * (x + 1) / 2).ravel() - h.sum() / 2
    weight = (h[:, None] * w / 2).ravel()
    return z, weight, np.repeat(np.arange(len(h)), order)


def resultants(h, M, e, eps0, kappa):
    """Net force and moment, each divided by the integral of its absolute integrand."""
    z, w, layer = quadrature(h)
    stress = M[layer] * (eps0 + kappa * z - e[layer])
    force = abs((w * stress).sum()) / (w * abs(stress)).sum()
    moment = abs((w * stress * z).sum()) / (w * abs(stress * z)).sum()
    return force, moment


def disc_by_finite_elements(h, E, nu, e, radius, watched):
    """Free disc in axisymmetric elasticity, nine-node elements, no plate assumption."""
    depth = np.concatenate(([0.0], np.geomspace(0.3, 600.0, 30), [radius]))
    r_edge = radius - depth[::-1]
    z_edge = list(h[0] * np.array([0, 0.4, 0.7, 0.85, 0.93, 0.97, 1.0]))
    row_layer = [0] * 6
    for i in range(1, len(h)):
        base = z_edge[-1]
        z_edge += [base + h[i] / 2, base + h[i]]
        row_layer += [i, i]
    nr, nz = len(r_edge) - 1, len(row_layer)
    axial = 2 * nz + 1

    def shape(x):
        return (np.array([x * (x - 1) / 2, 1 - x * x, x * (x + 1) / 2]),
                np.array([x - 0.5, -2 * x, x + 0.5]))

    def strain_matrix(i, j, x, y):
        dr, dz = r_edge[i + 1] - r_edge[i], z_edge[j + 1] - z_edge[j]
        (fr, gr), (fz, gz) = shape(x), shape(y)
        r = r_edge[i] + (x + 1) * dr / 2
        value = np.outer(fr, fz).ravel()
        by_r = np.outer(gr * 2 / dr, fz).ravel()
        by_z = np.outer(fr, gz * 2 / dz).ravel()
        b = np.zeros((4, 18))
        b[0, 0::2], b[1, 1::2], b[2, 0::2] = by_r, by_z, value / r
        b[3, 0::2], b[3, 1::2] = by_z, by_r
        return b, r, r * dr * dz / 4

    def unknowns(i, j):
        nodes = [(2 * i + a) * axial + 2 * j + b for a in range(3) for b in range(3)]
        return np.array([[2 * n, 2 * n + 1] for n in nodes]).ravel()

    hooke = []
    for young, poisson in zip(E, nu):
        c = np.full((4, 4), poisson)
        c[3, :] = c[:, 3] = 0.0
        c[[0, 1, 2], [0, 1, 2]] = 1 - poisson
        c[3, 3] = (1 - 2 * poisson) / 2
        hooke.append(c * young / ((1 + poisson) * (1 - 2 * poisson)))
    free_strain = np.array([1.0, 1.0, 1.0, 0.0])
    size = 2 * (2 * nr + 1) * axial
    load = np.zeros(size)
    rows, cols, vals = [], [], []
    points, weights = np.polynomial.legendre.leggauss(3)
    for i in range(nr):
        for j in range(nz):
            c, mismatch = hooke[row_layer[j]], e[row_layer[j]] * free_strain
            k, f = np.zeros((18, 18)), np.zeros(18)
            for x, wx in zip(points, weights):
                for y, wy in zip(points, weights):
                    b, _, volume = strain_matrix(i, j, x, y)
                    bc = b.T @ c * (wx * wy * volume)
                    k += bc @ b
                    f += bc @ mismatch
            d = unknowns(i, j)
            load[d] += f
            rows.append(np.repeat(d, 18))
            cols.append(np.tile(d, 18))
            vals.append(k.ravel())
    matrix = coo_matrix((np.concatenate(vals), (np.concatenate(rows),
                         np.concatenate(cols))), shape=(size, size)).tocsr()
    fixed = np.zeros(size, bool)
    fixed[0:2 * axial:2] = True      # no radial displacement on the axis
    fixed[1] = True                  # no rigid vertical shift
    keep = np.flatnonzero(~fixed)
    u = np.zeros(size)
    u[keep] = spsolve(matrix[keep][:, keep].tocsc(), load[keep])
    r_in, first = r_edge[1], 2 * axial
    bottom = u[2 * first] / r_in
    top = u[2 * (first + axial - 1)] / r_in
    kappa = (top - bottom) / h.sum()
    kappa_from_bow = -2 * u[2 * first + 1] / r_in**2
    j = row_layer.index(watched)
    stress, distance = [], []
    for i in range(nr):
        b, r, _ = strain_matrix(i, j, 0.0, 0.0)
        strain = b @ u[unknowns(i, j)] - e[watched] * free_strain
        stress.append((hooke[watched] @ strain)[0])
        distance.append(radius - r)
    stress, distance = np.array(stress), np.array(distance)
    disturbed = abs(stress / stress[0] - 1) > 0.05
    return kappa, kappa_from_bow, stress[0], distance[disturbed].max()


# ---- example: blanket dielectric stack, rough typical parameters ----
T0, T_use = 300.0, 398.0
names = ["silicon", "oxide 1", "SiCN", "SiCOH low-k", "oxide 2", "SiN", "polyimide"]
LOWK, POLYIMIDE = 3, 6
h = np.array([100.0, 2.0, 0.1, 1.0, 1.0, 1.0, 5.0])
E = np.array([130.0, 70.0, 120.0, 8.0, 70.0, 180.0, 3.0])
nu = np.array([0.28, 0.17, 0.25, 0.25, 0.17, 0.25, 0.35])
alpha = np.array([3.2, 0.6, 3.0, 12.0, 0.6, 2.0, 35.0]) * 1e-6
T_grow = np.array([T0, 673.0, 623.0, 623.0, 673.0, 673.0, 623.0])
growth = np.array([0.0, -0.100, -0.200, 0.030, -0.100, -0.100, 0.0])   # GPa
wafer_h0, wafer_radius, die_radius = 775.0, 150e3, 5e3                # um
M = E / (1 - nu)


def mismatch_strain(T, expansion):
    return expansion[0] * (T_grow - T0) + expansion * (T - T_grow) - growth / M


e = mismatch_strain(T0, alpha)
eps0, kappa = solve_stack(h, M, e)
total = h.sum()
force_res, moment_res = resultants(h, M, e, eps0, kappa)
assert force_res < 1e-11 and moment_res < 1e-11

# Second road: weighted least-squares line through the stress-free strain
z, w, layer = quadrature(h)
root = np.sqrt(M[layer] * w)
line = np.linalg.lstsq(np.column_stack([root, root * z / total]),
                       root * e[layer], rcond=None)[0]
assert np.isclose(line[0], eps0, rtol=1e-9)
assert np.isclose(line[1] / total, kappa, rtol=1e-9)

# Determinant as a double integral, so it is positive
A, B, D = stiffness(h, M)
mass, s = M[layer] * w / total, z / total
double = 0.5 * (np.outer(mass, mass) * (s[:, None] - s[None, :])**2).sum()
assert np.isclose(A * D - B * B, double, rtol=1e-9) and double > 0

# Reference plane: curvature unchanged, strain shifted along the same line
eps_base, kappa_base = solve_stack(h, M, e, reference=0.0)
assert np.isclose(kappa_base, kappa, rtol=1e-9)
assert np.isclose(eps_base, eps0 - kappa * total / 2, rtol=1e-9)

# Share of every layer in the curvature
t_layer, s_layer = scaled_layers(h)
share = M * t_layer * (s_layer - B / A) * e / (D - B * B / A) / total
assert np.isclose(share.sum(), kappa, rtol=1e-9)

# Two layers: closed formula against symbolic integration and the solver
x, a1, a2, m1, m2, gap = sp.symbols("x a1 a2 m1 m2 gap", positive=True)
p, q = sp.symbols("p q")
lower, upper = m1 * (p + q * x), m2 * (p + q * x - gap)
balance = [sp.expand(sp.integrate(sp.expand(lower * g), (x, 0, a1))
                     + sp.integrate(sp.expand(upper * g), (x, a1, a1 + a2)))
           for g in (sp.Integer(1), x)]
closed = 6 * m1 * m2 * a1 * a2 * (a1 + a2) * gap / (
    m1**2 * a1**4 + m2**2 * a2**4
    + m1 * m2 * a1 * a2 * (4 * a1**2 + 6 * a1 * a2 + 4 * a2**2))
assert sp.simplify(sp.solve(balance, [p, q])[q] - closed) == 0
trial = solve_stack(np.array([3.0, 2.0]), np.array([5.0, 7.0]), np.array([0, 0.01]))[1]
number = closed.subs({a1: 3, a2: 2, m1: 5, m2: 7, gap: sp.Rational(1, 100)})
assert np.isclose(trial, float(number), rtol=1e-10)

# Thin film: approach to Stoney's formula and its first correction
thin, ratio = 1e-4, 1.5
thin_kappa = solve_stack(np.array([1.0, thin]), np.array([1.0, ratio]),
                         np.array([0.0, 1e-3]))[1]
slope = (thin_kappa / (6 * ratio * thin * 1e-3) - 1) / thin
assert abs(slope - (1 - 4 * ratio)) < 0.01    # next order is about 20*thin

# Elastic disc with free edges; edge correction falls as 1/radius
small = disc_by_finite_elements(h, E, nu, e, die_radius / 2, LOWK)
large = disc_by_finite_elements(h, E, nu, e, die_radius, LOWK)
extrapolated = 2 * large[0] - small[0]
face_low = np.cumsum(h) - h - total / 2
stress_low = M * (eps0 + kappa * face_low - e)
stress_high = M * (eps0 + kappa * (face_low + h) - e)
lowk_mean = (stress_low[LOWK] + stress_high[LOWK]) / 2
assert abs(extrapolated / kappa - 1) < 2e-3   # left over: (thickness/radius)^2
assert abs(large[0] / kappa - 1) < total / die_radius
assert abs(large[1] / large[0] - 1) < 2e-3
assert abs(large[2] / lowk_mean - 1) < 2e-3
assert large[3] < 2 * total

# What the balance check can and cannot detect
stoney = 6 * (M * h * e)[1:].sum() / (M[0] * h[0]**2)
stoney_moment = resultants(h, M, e, eps0, stoney)[1]
assert stoney_moment > 1e-3
wrong_eps, wrong_kappa = solve_stack(h, E, e)
wrong_res = resultants(h, E, e, wrong_eps, wrong_kappa)
assert max(wrong_res) < 1e-11 and abs(wrong_kappa / kappa - 1) > 0.01

# Finite deflection: membrane energy of a disc bent to a sphere, by minimization
gx, gw = np.polynomial.legendre.leggauss(12)
rr, rw = (gx + 1) / 2, gw / 2
coupling = np.linalg.cholesky(np.array([[1, nu[0]], [nu[0], 1]])).T
weight = np.sqrt(np.pi * rr * rw / (1 - nu[0]**2))
powers = (1, 3, 5)
radial = np.array([n * rr**(n - 1) for n in powers])
hoop = np.array([rr**(n - 1) for n in powers])
basis = np.vstack([(weight * (c[0] * radial + c[1] * hoop)).T for c in coupling])
source = np.concatenate([weight * c[0] * rr**2 / 2 for c in coupling])
best = np.linalg.lstsq(basis, -source, rcond=None)[0]
membrane = ((basis @ best + source)**2).sum()
assert np.isclose(membrane, np.pi / 384, rtol=1e-9)


def finite_deflection(linear, radius, thickness):
    linear = abs(linear)
    return brentq(lambda k: k * (1 + (1 - nu[0]) * (k * radius**2 / (4 * thickness))**2)
                  / linear - 1, 0.0, linear, xtol=1e-18)


die_bent = finite_deflection(kappa, die_radius, total)
quartic = 12 * membrane * E[0] * die_radius**4 / (np.pi * M[0] * total**2) * kappa**2
lowest = minimize_scalar(lambda y: (y - 1)**2 + quartic * y**4, bounds=(0, 1.1),
                         method="bounded", options={"xatol": 1e-10}).x
assert abs(lowest - die_bent / abs(kappa)) < 1e-5

# Wafer before thinning, and other neglected effects
h_wafer = h.copy()
h_wafer[0] = wafer_h0
wafer_eps, wafer_kappa = solve_stack(h_wafer, M, e)
wafer_lowk_z = (np.cumsum(h_wafer) - h_wafer / 2)[LOWK] - h_wafer.sum() / 2
wafer_lowk = M[LOWK] * (wafer_eps + wafer_kappa * wafer_lowk_z - e[LOWK])
wafer_bent = finite_deflection(wafer_kappa, wafer_radius, h_wafer.sum())


def curvature_with_growth_history(slices=20):
    """Each slice is laid on the wafer as strained and bent at that moment."""
    hh, mm, aa, ee = [wafer_h0], [M[0]], [alpha[0]], [0.0]
    for i in range(1, len(h)):
        heat, dh = T_grow[i] - T0, h[i] / slices
        for _ in range(slices):
            now = np.array(hh)
            strain0, bend = solve_stack(now, np.array(mm),
                                        np.array(ee) + np.array(aa) * heat)
            local = strain0 + bend * (now.sum() / 2 + dh / 2)
            hh.append(dh)
            mm.append(M[i])
            aa.append(alpha[i])
            ee.append(local - growth[i] / M[i] - alpha[i] * heat)
    hh[0] = h[0]
    return solve_stack(np.array(hh), np.array(mm), np.array(ee))[1]


history = curvature_with_growth_history()
cold_alpha = alpha.copy()
cold_alpha[0] = 2.6e-6
kappa_cold_alpha = solve_stack(h, M, mismatch_strain(T0, cold_alpha))[1]
M_relaxed = M.copy()
M_relaxed[POLYIMIDE] *= 1e-9
kappa_relaxed = solve_stack(h, M_relaxed, e)[1]
kappa_use = solve_stack(h, M, mismatch_strain(T_use, alpha))[1]


def percent(value, base):
    return 100 * (value / base - 1)


print("INPUT: h um, E GPa, nu, alpha 1e-6/K, T_grow K, growth stress MPa")
for i, name in enumerate(names):
    print(f"{name:12s} {h[i]:6.1f} {E[i]:6.1f} {nu[i]:5.2f} {alpha[i]*1e6:5.1f}"
          f" {T_grow[i]:5.0f} {growth[i]*1e3:6.0f}")
print("RESULT at 300 K: M GPa, e 1e-6, stress bottom/top MPa, curvature share 1/m")
for i, name in enumerate(names):
    print(f"{name:12s} {M[i]:7.2f} {e[i]*1e6:9.1f} {stress_low[i]*1e3:8.2f}"
          f" {stress_high[i]*1e3:8.2f} {share[i]*1e6:8.4f}")
print(f"total thickness: {total:.1f} um")
print(f"A, B, D (heights in units of total): {A:.4f} {B:.4f} {D:.4f} GPa")
print(f"midplane strain: {eps0*1e6:.3f} 1e-6")
print(f"curvature: {kappa*1e6:.4f} 1/m = {kappa*1e-4:.4e} 1/angstrom")
print(f"die radius: {die_radius/1e3:.1f} mm, bow: {kappa*die_radius**2/2:.2f} um")
gpa_to_ev = 1e9 * 1e-30 / constants.e
print(f"low-k mean stress: {lowk_mean*1e3:.2f} MPa = {lowk_mean*gpa_to_ev:.3e} eV/A^3")
print(f"normalized force resultant below 1e-11: {force_res < 1e-11}")
print(f"normalized moment resultant below 1e-11: {moment_res < 1e-11}")
print(f"Stoney curvature: {stoney*1e6:.4f} 1/m, error {percent(stoney, kappa):.2f} %")
print(f"normalized moment left by Stoney curvature: {stoney_moment:.4f}")
print(f"E used for M: curvature {wrong_kappa*1e6:.4f} 1/m, yet balanced")
print(f"finite elements, radius {die_radius/2e3:.1f} mm: {small[0]*1e6:.4f} 1/m")
print(f"finite elements, radius {die_radius/1e3:.1f} mm: {large[0]*1e6:.4f} 1/m")
print(f"finite elements, infinite radius: {extrapolated*1e6:.4f} 1/m")
print(f"edge zone, low-k radial stress off by over 5 %: {large[3]:.1f} um")
print(f"wafer {wafer_h0:.0f} um thick: curvature {wafer_kappa*1e6:.5f} 1/m")
print(f"wafer radius {wafer_radius/1e3:.0f} mm, linear bow: "
      f"{wafer_kappa*wafer_radius**2/2:.1f} um")
print(f"low-k mean stress on full wafer: {wafer_lowk*1e3:.2f} MPa")
print("NEGLECTED EFFECTS, change of curvature")
print(f"growth on strained, bent wafer: {percent(history, kappa):.3f} %")
print(f"silicon alpha 2.6 instead of 3.2: {percent(kappa_cold_alpha, kappa):.2f} %")
print(f"polyimide without stress and stiffness: {percent(kappa_relaxed, kappa):.1f} %")
print(f"finite deflection of die if kept spherical: {percent(die_bent, abs(kappa)):.3f} %")
print(f"finite deflection of wafer if kept spherical: {percent(wafer_bent, abs(wafer_kappa)):.2f} %")
print(f"curvature at {T_use:.0f} K: {kappa_use*1e6:.4f} 1/m")
print("all tests passed")
```

Printed output:

```
INPUT: h um, E GPa, nu, alpha 1e-6/K, T_grow K, growth stress MPa
silicon       100.0  130.0  0.28   3.2   300      0
oxide 1         2.0   70.0  0.17   0.6   673   -100
SiCN            0.1  120.0  0.25   3.0   623   -200
SiCOH low-k     1.0    8.0  0.25  12.0   623     30
oxide 2         1.0   70.0  0.17   0.6   673   -100
SiN             1.0  180.0  0.25   2.0   673   -100
polyimide       5.0    3.0  0.35  35.0   623      0
RESULT at 300 K: M GPa, e 1e-6, stress bottom/top MPa, curvature share 1/m
silicon       180.56       0.0    -8.39    16.86  -0.0000
oxide 1        84.34    2155.5  -173.92  -173.68   1.0864
SiCN          160.00    1314.6  -194.95  -194.93   0.0642
SiCOH low-k    10.67   -5654.9    61.35    61.36  -0.1861
oxide 2        84.34    2155.5  -173.55  -173.43   0.5718
SiN           240.00     864.3  -183.64  -183.31   0.6649
polyimide       4.62  -10271.4    47.87    47.90  -0.8028
total thickness: 110.1 um
A, B, D (heights in units of total): 168.9220 -5.3598 12.5684 GPa
midplane strain: 30.504 1e-6
curvature: 1.3984 1/m = 1.3984e-10 1/angstrom
die radius: 5.0 mm, bow: 17.48 um
low-k mean stress: 61.35 MPa = 3.829e-04 eV/A^3
normalized force resultant below 1e-11: True
normalized moment resultant below 1e-11: True
Stoney curvature: 1.5834 1/m, error 13.23 %
normalized moment left by Stoney curvature: 0.0431
E used for M: curvature 1.7350 1/m, yet balanced
finite elements, radius 2.5 mm: 1.3990 1/m
finite elements, radius 5.0 mm: 1.3987 1/m
finite elements, infinite radius: 1.3984 1/m
edge zone, low-k radial stress off by over 5 %: 4.7 um
wafer 775 um thick: curvature 0.02596 1/m
wafer radius 150 mm, linear bow: 292.1 um
low-k mean stress on full wafer: 60.46 MPa
NEGLECTED EFFECTS, change of curvature
growth on strained, bent wafer: 0.883 %
silicon alpha 2.6 instead of 3.2: -26.84 %
polyimide without stress and stiffness: 58.3 %
finite deflection of die if kept spherical: -0.448 %
finite deflection of wafer if kept spherical: -2.32 %
curvature at 398 K: 1.3829 1/m
all tests passed
```
